# Tracing a silicon deposition boundary by pseudo-arclength continuation: a numerical check

```python
"""Deposition boundary of solid silicon from a SiCl4/H2 inlet.

Result under test: the curve on which an equilibrated ideal gas has silicon
activity 1 while the amount of solid is 0, traced by pseudo-arclength
continuation, agrees with an independent Gibbs-energy solver, and its folds
have the stated thermodynamic meaning.

Symbols: T temperature (K); x inlet mole fraction of SiCl4 in H2;
xi = ln(x/(1-x)); p partial pressure (bar); a_Si silicon activity.
Curve unknowns z = (ln p_H2, ln p_HCl, T/100 K, xi).
Thermochemical data are rough, rounded typical values.
"""
import numpy as np
from scipy.constants import R, torr, bar, k as k_B, eV
from scipy.optimize import brentq, minimize_scalar

T_REF = 298.15
T_MELT = 1687.0
# atoms Si, H, Cl; enthalpy kJ/mol; entropy J/(mol K); heat capacity J/(mol K)
DATA = {
    "H2": (0, 2, 0, 0.0, 130.7, 30.0),
    "HCl": (0, 1, 1, -92.3, 186.9, 31.0),
    "SiCl4": (1, 0, 4, -662.7, 330.9, 104.0),
    "SiHCl3": (1, 1, 3, -496.0, 313.7, 96.0),
    "SiH2Cl2": (1, 2, 2, -320.5, 286.7, 87.0),
    "SiH3Cl": (1, 3, 1, -141.8, 250.8, 79.0),
    "SiH4": (1, 4, 0, 34.3, 204.6, 77.0),
    "SiCl2": (1, 0, 2, -168.6, 281.3, 57.0),
    "SiCl3": (1, 0, 3, -320.0, 318.0, 80.0),
    "SiCl": (1, 0, 1, 190.0, 238.0, 38.0),
    "SiH2": (1, 2, 0, 270.0, 207.0, 48.0),
    "Si_gas": (1, 0, 0, 450.0, 168.0, 21.0),
    "H": (0, 1, 0, 218.0, 114.7, 20.8),
    "Cl": (0, 0, 1, 121.3, 165.2, 21.5),
}
SOLID = (0.0, 18.8, 25.0)
BASE = list(DATA)[:8]


def enthalpy_and_g(H, S, cp, T):
    """Molar enthalpy (J/mol) and standard Gibbs energy over RT."""
    enth = 1e3 * H + cp * (T - T_REF)
    return enth, enth / (R * T) - (S + cp * np.log(T / T_REF)) / R


class Gas:
    def __init__(self, names, p_torr=760.0, hcl_weight=1.0, sicl2_shift=0.0):
        table = np.array([DATA[n] for n in names], float)
        self.names = names
        self.atoms = table[:, :3].T
        self.H, self.S, self.cp = table[:, 3].copy(), table[:, 4], table[:, 5]
        if sicl2_shift:
            self.H[names.index("SiCl2")] += sicl2_shift
        self.P = p_torr * torr / bar
        self.weight = np.ones(len(names))
        self.weight[1] = hcl_weight     # used only for the film-model estimate

    def log_pressures(self, z):
        """ln p of all species over silicon of unit activity, and derivatives."""
        u, v, T = z[0], z[1], 100 * z[2]
        si, h, cl = self.atoms
        half = (h - cl) / 2
        enth, g = enthalpy_and_g(self.H, self.S, self.cp, T)
        e_s, g_s = enthalpy_and_g(*SOLID, T)
        lnK = -(g - si * g_s - cl * g[1] - half * g[0])
        dH = enth - si * e_s - cl * enth[1] - half * enth[0]
        slopes = np.column_stack([half, cl, 100 * dH / (R * T**2)])
        return lnK + half * u + cl * v, slopes

    def equations(self, z):
        lnp, slopes = self.log_pressures(z)
        p = np.exp(lnp)

        def log_sum(c):
            total = c @ p
            return np.log(total), np.append((c * p) @ slopes / total, 0.0)

        si, h, cl = self.atoms
        w = self.weight
        excess = 4 * si - cl
        f_p, j_p = log_sum(np.ones_like(p))
        f_plus, j_plus = log_sum(w * np.maximum(excess, 0))
        f_minus, j_minus = log_sum(w * np.maximum(-excess, 0))
        f_si, j_si = log_sum(w * si)
        f_h, j_h = log_sum(w * h)
        F = np.array([f_p - np.log(self.P), f_plus - f_minus,
                      f_si - f_h + np.log(2) - z[3]])
        J = np.array([j_p, j_plus - j_minus, j_si - j_h])
        J[2, 3] = -1.0
        return F, J


def tangent(gas, z, previous):
    J = gas.equations(z)[1]
    t = np.linalg.solve(np.vstack([J, previous]), [0, 0, 0, 1.0])
    return t / np.linalg.norm(t)


def advance(gas, z0, t0, s):
    """Predict along the tangent, correct in the plane normal to it."""
    z = z0 + s * t0
    for _ in range(12):
        F, J = gas.equations(z)
        rhs = np.append(F, t0 @ (z - z0) - s)
        dz = np.linalg.solve(np.vstack([J, t0]), -rhs)
        z = z + dz
        if np.max(np.abs(dz)) < 1e-10:
            return z, tangent(gas, z, t0)
    raise RuntimeError("corrector did not converge")


def trace(gas, step=0.2):
    """Path from the dilute end at the melting point to the rich end."""
    guess = np.array([np.log(gas.P), 0.0, T_MELT / 100, 0.0])
    ln_silane = gas.log_pressures(guess)[0][gas.names.index("SiH4")]
    guess[1] = np.log(4) + ln_silane
    guess[3] = ln_silane - np.log(gas.P)
    z, _ = advance(gas, guess, np.array([0, 0, 1.0, 0]), 0.0)
    t = tangent(gas, z, np.array([0, 0, -1.0, 0]))
    path = []
    for _ in range(3000):
        s = step
        while True:
            try:
                z_new, t_new = advance(gas, z, t, s)
                break
            except RuntimeError:
                s /= 2
                if s < 1e-5:
                    raise
        path.append((z, t, s))
        z, t = z_new, t_new
        if z[2] > T_MELT / 100 and t[2] > 0:
            path.append((z, t, 0.0))
            return path
    raise RuntimeError("path did not reach its end")


def locate(gas, path, f):
    """All points of the path where f(z, t) changes sign."""
    found = []
    for (z0, t0, s), (z1, t1, _) in zip(path[:-1], path[1:]):
        if f(z0, t0) * f(z1, t1) < 0:
            root = brentq(lambda q: f(*advance(gas, z0, t0, q)), 0, s,
                          xtol=1e-13)
            found.append(advance(gas, z0, t0, root))
    return found


def fraction(xi):
    return 1 / (1 + np.exp(-xi))


def logit(x):
    return np.log(x / (1 - x))


def gibbs_solver(gas, T, x, with_solid=False, extra_si=0.0):
    """Independent equilibrium per mole of inlet, in species amounts.

    Returns ln a_Si, signed solid amount, gas enthalpy (J)."""
    A = gas.atoms
    b = np.array([x + extra_si, 2 * (1 - x), 4 * x])
    enth, g = enthalpy_and_g(gas.H, gas.S, gas.cp, T)
    g_s = enthalpy_and_g(*SOLID, T)[1]
    n = np.array([min(b[i] / A[i, j] for i in range(3) if A[i, j] > 0)
                  for j in range(A.shape[1])]) / A.shape[1]
    N, solid = n.sum(), 0.0
    size = 5 if with_solid else 4
    for _ in range(400):
        mu = g + np.log(n / N) + np.log(gas.P)
        M, rhs = np.zeros((size, size)), np.zeros(size)
        M[:3, :3] = (A * n) @ A.T
        M[:3, 3] = M[3, :3] = A @ n
        M[3, 3] = n.sum() - N
        rhs[:3] = b - A @ n + A @ (n * mu)
        rhs[3] = N - n.sum() + n @ mu
        if with_solid:
            rhs[0] -= solid
            M[0, 4] = M[4, 0] = 1.0
            rhs[4] = g_s
        sol = np.linalg.solve(M, rhs)
        d_ln_n = A.T @ sol[:3] - mu + sol[3]
        change = max(np.max(np.abs(d_ln_n)), abs(sol[3]))
        damp = min(1.0, 2.0 / max(change, 1e-300))
        n = n * np.exp(damp * d_ln_n)
        N *= np.exp(damp * sol[3])
        if with_solid:
            solid += damp * sol[4]
        if change < 1e-9:
            return sol[0] - g_s, solid, n @ enth
    raise RuntimeError("Gibbs solver did not converge")


def ln_activity(gas, T, xi):
    return gibbs_solver(gas, T, fraction(xi))[0]


gas = Gas(BASE)
path = trace(gas)

# analytic Jacobian against central differences
for z, _, _ in path[::40]:
    J = gas.equations(z)[1]
    for i in range(4):
        e = np.zeros(4)
        e[i] = 1e-5
        fd = (gas.equations(z + e)[0] - gas.equations(z - e)[0]) / 2e-5
        assert np.allclose(fd, J[:, i], rtol=1e-5, atol=1e-6)

# activity 1 and solid amount 0 all along the curve
worst_activity = worst_solid = 0.0
for z, _, _ in path[::6]:
    T, x = 100 * z[2], fraction(z[3])
    worst_activity = max(worst_activity, abs(gibbs_solver(gas, T, x)[0]))
    worst_solid = max(worst_solid, abs(gibbs_solver(gas, T, x, True)[1]) / x)
assert worst_activity < 1e-6 and worst_solid < 1e-6

# folds
x_folds = locate(gas, path, lambda z, t: t[3])
T_folds = locate(gas, path, lambda z, t: t[2])
assert len(x_folds) == 2 and len(T_folds) == 1
z_xmin, z_xmax, z_Tmin = x_folds[0][0], x_folds[1][0], T_folds[0][0]
x_max, T_at_xmax = fraction(z_xmax[3]), 100 * z_xmax[2]
T_min, x_at_Tmin = 100 * z_Tmin[2], fraction(z_Tmin[3])


def best_over_T(x):
    r = minimize_scalar(lambda T: -ln_activity(gas, T, logit(x)),
                        bounds=(T_at_xmax - 250, T_at_xmax + 250),
                        method="bounded")
    return -r.fun


def best_over_x(T):
    r = minimize_scalar(lambda q: -ln_activity(gas, T, q),
                        bounds=(z_Tmin[3] - 4, z_Tmin[3] + 4),
                        method="bounded")
    return -r.fun


assert best_over_T(0.98 * x_max) > 0 > best_over_T(1.02 * x_max)
assert best_over_x(T_min + 3) > 0 > best_over_x(T_min - 3)

# regularity of the bordered matrix at the fold in x
J_fold = gas.equations(z_xmax)[1]
sv_natural = np.linalg.svd(J_fold[:, :3], compute_uv=False)[-1]
sv_bordered = np.linalg.svd(np.vstack([J_fold, x_folds[1][1]]),
                            compute_uv=False)[-1]
assert sv_natural < 1e-6 and sv_bordered > 1e3 * sv_natural

# boundary at fixed temperatures, against roots of the independent activity
table = []
for T in (800.0, 1000.0, 1200.0, 1400.0, 1600.0):
    hits = locate(gas, path, lambda z, t: z[2] - T / 100)
    assert len(hits) == 2
    for z, t in hits:
        root = brentq(lambda q: ln_activity(gas, T, q), z[3] - 0.2, z[3] + 0.2)
        assert abs(root - z[3]) < 1e-6
        dT = (ln_activity(gas, T + 0.2, z[3])
              - ln_activity(gas, T - 0.2, z[3])) / 0.4
        dxi = (ln_activity(gas, T, z[3] + 1e-3)
               - ln_activity(gas, T, z[3] - 1e-3)) / 2e-3
        assert abs(t[3] / (100 * t[2]) + dT / dxi) < 1e-4 * (1 + abs(dT / dxi))
    table.append((T, fraction(hits[0][0][3]), fraction(hits[1][0][3])))

# temperature window at fixed inlet composition
x_window = round(0.9 * x_max, 3)
window = locate(gas, path, lambda z, t: z[3] - logit(x_window))
assert len(window) == 2
T_cold, T_hot = [100 * w[0][2] for w in window]
assert ln_activity(gas, (T_cold + T_hot) / 2, logit(x_window)) > 0
assert ln_activity(gas, T_cold - 20, logit(x_window)) < 0
assert ln_activity(gas, T_hot + 20, logit(x_window)) < 0


def heat_of_dissolution(T, x):
    """kJ per mole of solid silicon taken up by the equilibrated gas."""
    d = 1e-3 * x
    up = gibbs_solver(gas, T, x, extra_si=d)[2]
    down = gibbs_solver(gas, T, x, extra_si=-d)[2]
    return ((up - down) / (2 * d) - enthalpy_and_g(*SOLID, T)[0]) / 1e3


heats = []
for T, x in ((T_cold, x_window), (T_at_xmax, x_max), (T_hot, x_window)):
    q = heat_of_dissolution(T, x)
    slope = (ln_activity(gas, T + 0.5, logit(x))
             - ln_activity(gas, T - 0.5, logit(x)))
    assert abs(q + R * T**2 * slope / 1e3) < 0.05
    heats.append(q)
assert heats[0] < -1 and abs(heats[1]) < 0.05 and heats[2] > 1

# causes of the hot edge and of the dilute edge
no_sicl2 = Gas([n for n in BASE if n != "SiCl2"])
no_silanes = Gas([n for n in BASE if n not in ("SiH4", "SiH3Cl")])
hot_case = (1650.0, logit(1.2 * x_max))
dilute_case = (1000.0, logit(table[1][1] / 10))
hot_pair = ln_activity(gas, *hot_case), ln_activity(no_sicl2, *hot_case)
dilute_pair = (ln_activity(gas, *dilute_case),
               ln_activity(no_silanes, *dilute_case))
assert hot_pair[0] < 0 < hot_pair[1]
assert dilute_pair[0] < 0 < dilute_pair[1]

# deposition and etching at a usual epitaxy temperature
T_epi = 1373.0
yields = []
for x in (0.02, round(1.5 * x_max, 2)):
    ln_a = gibbs_solver(gas, T_epi, x)[0]
    solid = gibbs_solver(gas, T_epi, x, True)[1]
    assert np.sign(ln_a) == np.sign(solid)
    yields.append((x, ln_a, 100 * solid / x))
assert yields[0][2] > 0 > yields[1][2]


def largest_x(variant):
    folds = locate(variant, trace(variant), lambda z, t: t[3])
    z = max((f[0] for f in folds), key=lambda q: q[3])
    return fraction(z[3]), 100 * z[2]


variants = [
    ("with radicals and atoms", Gas(list(DATA))),
    ("SiCl2 enthalpy -10 kJ/mol", Gas(BASE, sicl2_shift=-10.0)),
    ("SiCl2 enthalpy +10 kJ/mol", Gas(BASE, sicl2_shift=10.0)),
    ("film model, HCl weight 1.6", Gas(BASE, hcl_weight=1.6)),
    ("total pressure 100 Torr", Gas(BASE, p_torr=100.0)),
]
barrier = 2.0
slowing = np.exp(barrier * eV / k_B * (1 / T_min - 1 / T_at_xmax))

print(f"Total pressure: {gas.P * bar / torr:.0f} Torr = {gas.P:.5f} bar")
print("Rough data: H(298) kJ/mol, S(298) J/mol/K, cp J/mol/K")
for name in BASE:
    print(f"  {name:8s} {DATA[name][3]:8.1f} {DATA[name][4]:7.1f}"
          f" {DATA[name][5]:6.1f}")
print(f"  Si solid {SOLID[0]:8.1f} {SOLID[1]:7.1f} {SOLID[2]:6.1f}")
print(f"Curve points: {len(path)}, largest arc step"
      f" {max(q[2] for q in path):.2f}; end at {T_MELT:.0f} K (melting)")
print(f"Largest |ln a_Si| on curve, independent solver: {worst_activity:.1e}")
print(f"Largest |solid|/inlet Si on curve: {worst_solid:.1e}")
print("Boundary: T (K), dilute edge x, rich edge x")
for T, low, high in table:
    print(f"  {T:6.0f}  {low:.3e}  {high:.3e}")
print(f"Largest x: {x_max:.4f} at {T_at_xmax:.1f} K"
      f" = {T_at_xmax - 273.15:.1f} C")
print(f"Lowest T: {T_min:.1f} K = {T_min - 273.15:.1f} C"
      f" at x = {x_at_Tmin:.3e}")
print(f"Smallest x: {fraction(z_xmin[3]):.3e} at {100 * z_xmin[2]:.1f} K")
print(f"Smallest singular value at largest x: fixed-x {sv_natural:.1e},"
      f" bordered {sv_bordered:.3f}")
print("Partial pressures (Torr) at largest x | at lowest T")
p_x = np.exp(gas.log_pressures(z_xmax)[0]) * bar / torr
p_T = np.exp(gas.log_pressures(z_Tmin)[0]) * bar / torr
for name, one, two in zip(BASE, p_x, p_T):
    print(f"  {name:8s} {one:10.4f} | {two:.3e}")
print(f"Window at x = {x_window:.3f}: {T_cold:.1f} K to {T_hot:.1f} K")
print("Heat of dissolving Si (kJ/mol), cold edge, largest x, hot edge:"
      f" {heats[0]:.2f}, {heats[1]:.4f}, {heats[2]:.2f}")
print(f"ln a_Si at 1650 K, x = {1.2 * x_max:.4f}: all species"
      f" {hot_pair[0]:.3f}, no SiCl2 {hot_pair[1]:.3f}")
print(f"ln a_Si at 1000 K, x = {table[1][1] / 10:.2e}: all species"
      f" {dilute_pair[0]:.3f}, no SiH4/SiH3Cl {dilute_pair[1]:.3f}")
for x, ln_a, percent in yields:
    print(f"At {T_epi:.0f} K, x = {x:.2f}: ln a_Si = {ln_a:.3f},"
          f" solid/inlet Si = {percent:.2f} %")
print("Changed model: largest x, its T (K)")
for label, variant in variants:
    xv, Tv = largest_x(variant)
    print(f"  {label}: {xv:.4f}, {Tv:.1f}")
print(f"Kinetic slowing, lowest T against T of largest x,"
      f" {barrier:.0f} eV barrier: {slowing:.1e}")
print("verified")
```

It prints:

```
Total pressure: 760 Torr = 1.01325 bar
Rough data: H(298) kJ/mol, S(298) J/mol/K, cp J/mol/K
  H2            0.0   130.7   30.0
  HCl         -92.3   186.9   31.0
  SiCl4      -662.7   330.9  104.0
  SiHCl3     -496.0   313.7   96.0
  SiH2Cl2    -320.5   286.7   87.0
  SiH3Cl     -141.8   250.8   79.0
  SiH4         34.3   204.6   77.0
  SiCl2      -168.6   281.3   57.0
  Si solid      0.0    18.8   25.0
Curve points: 160, largest arc step 0.20; end at 1687 K (melting)
Largest |ln a_Si| on curve, independent solver: 2.9e-09
Largest |solid|/inlet Si on curve: 5.3e-14
Boundary: T (K), dilute edge x, rich edge x
     800  5.683e-07  7.857e-05
    1000  1.170e-06  4.495e-03
    1200  2.000e-06  5.010e-02
    1400  2.897e-06  1.022e-01
    1600  3.769e-06  7.265e-02
Largest x: 0.1033 at 1375.5 K = 1102.4 C
Lowest T: 699.3 K = 426.2 C at x = 1.133e-06
Smallest x: 5.065e-07 at 746.6 K
Smallest singular value at largest x: fixed-x 1.8e-15, bordered 0.389
Partial pressures (Torr) at largest x | at lowest T
  H2         616.3241 | 7.600e+02
  HCl         67.1087 | 2.340e-03
  SiCl4       30.7689 | 7.700e-07
  SiHCl3      24.5661 | 5.974e-05
  SiH2Cl2      2.5559 | 3.036e-04
  SiH3Cl       0.0754 | 3.155e-04
  SiH4         0.0014 | 1.817e-04
  SiCl2       18.5995 | 4.741e-09
Window at x = 0.093: 1306.3 K to 1461.7 K
Heat of dissolving Si (kJ/mol), cold edge, largest x, hot edge: -41.30, -0.0001, 30.77
ln a_Si at 1650 K, x = 0.1239: all species -0.640, no SiCl2 3.245
ln a_Si at 1000 K, x = 1.17e-07: all species -2.271, no SiH4/SiH3Cl 10.914
At 1373 K, x = 0.02: ln a_Si = 1.447, solid/inlet Si = 35.92 %
At 1373 K, x = 0.15: ln a_Si = -0.328, solid/inlet Si = -3.66 %
Changed model: largest x, its T (K)
  with radicals and atoms: 0.1032, 1375.5
  SiCl2 enthalpy -10 kJ/mol: 0.0433, 1306.0
  SiCl2 enthalpy +10 kJ/mol: 0.2131, 1445.8
  film model, HCl weight 1.6: 0.2489, 1371.5
  total pressure 100 Torr: 0.1739, 1229.2
Kinetic slowing, lowest T against T of largest x, 2 eV barrier: 1.2e+07
verified
```
